# Binomial leaps for first-order decay, and why Poisson leaps overshoot: a program that tests the result

```python
# Result under test: independent first-order decay is sampled exactly at grid
# times by N_next ~ Binomial(N, exp(-k dt)), for any step dt. A Poisson leap,
# N_next = N - Poisson(k N dt), is biased and can make N negative.
# Symbols: N0 initial number of traps, k rate per trap (1/h), dt step (h),
# q survival probability in a step, a = k dt, r = 1 - a.
# Example: trap passivation at a SiO2/SiC interface, rough model parameters.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.stats import binom, norm, poisson

rng = np.random.default_rng(2024)
density_cm2 = 1.0e12
side_nm = 100.0
k = 1.0
t_end = 2.0
temperature = 1448.0
N0 = int(round(density_cm2 * (side_nm * 1e-7) ** 2))
levels = np.arange(N0 + 1)


def binomial_matrix(size, survival):
    n = np.arange(size + 1)
    return binom.pmf(n[None, :], n[:, None], survival)


def poisson_matrix(size, a):
    """Transition matrix with overshoots put at zero, and their probability."""
    matrix = np.zeros((size + 1, size + 1))
    overshoot = np.zeros(size + 1)
    matrix[0, 0] = 1.0
    for n in range(1, size + 1):
        removed = np.arange(n + 1)
        matrix[n, n - removed] = poisson.pmf(removed, a * n)
        overshoot[n] = poisson.sf(n, a * n)
        matrix[n, 0] += overshoot[n]
    return matrix, overshoot


def moments(prob):
    n = np.arange(len(prob))
    mean = prob @ n
    return mean, prob @ (n - mean) ** 2


def run_poisson_chain(a, steps):
    matrix, overshoot = poisson_matrix(N0, a)
    prob = np.zeros(N0 + 1)
    prob[N0] = 1.0
    negative = 0.0
    for _ in range(steps):
        negative += prob @ overshoot
        prob = prob @ matrix
    return prob, negative


# Master equation: loss from n to n - 1 at rate k n.
generator = np.diag(-k * levels.astype(float))
generator[levels[1:], levels[:-1]] = k * levels[1:]
exact_end = expm(generator * t_end)[N0]
q_end = np.exp(-k * t_end)
mean_end, var_end = moments(exact_end)
assert abs(mean_end - N0 * q_end) < 1e-8
assert abs(var_end - N0 * q_end * (1 - q_end)) < 1e-7

# Joint law at two times, reached by unequal binomial leaps.
t_mid = 1.2
first = binomial_matrix(N0, np.exp(-k * 0.3)) @ binomial_matrix(
    N0, np.exp(-k * 0.9))
second = binomial_matrix(N0, np.exp(-k * (t_end - t_mid)))
joint_leap = first[N0][:, None] * second
joint_master = (expm(generator * t_mid)[N0][:, None]
                * expm(generator * (t_end - t_mid)))
joint_error = np.max(np.abs(joint_leap - joint_master))
assert joint_error < 1e-9
mean_mid = joint_master.sum(axis=1) @ levels
cov_master = levels @ joint_master @ levels - mean_mid * mean_end
cov_formula = N0 * np.exp(-k * t_end) * (1 - np.exp(-k * t_mid))
assert abs(cov_master - cov_formula) < 1e-6

# Actual leap sampling and separately sampled individual lifetimes.
runs = 40000
sample = np.full(runs, N0)
for step in (0.3, 0.9):
    sample = rng.binomial(sample, np.exp(-k * step))
sample_mid = sample.copy()
sample_end = rng.binomial(sample, np.exp(-k * (t_end - t_mid)))
lifetimes = rng.exponential(1 / k, size=(runs, N0))
life_mid = np.sum(lifetimes > t_mid, axis=1)
life_end = np.sum(lifetimes > t_end, axis=1)
var_mid = N0 * np.exp(-k * t_mid) * (1 - np.exp(-k * t_mid))
cov_error = np.sqrt((var_mid * var_end + cov_formula ** 2) / runs)
for mid, end in ((sample_mid, sample_end), (life_mid, life_end)):
    assert abs(end.mean() - N0 * q_end) < 5 * np.sqrt(var_end / runs)
    assert abs(end.var() - var_end) < 5 * var_end * np.sqrt(2 / runs)
    assert abs(np.cov(mid, end)[0, 1] - cov_formula) < 5 * cov_error

# Compare step sizes. The binomial distribution must never depend on dt.
table = []
for dt in (0.1, 0.25, 0.5, 1.0, 2.0):
    steps = int(round(t_end / dt))
    leap = binomial_matrix(N0, np.exp(-k * dt))
    prob = np.zeros(N0 + 1)
    prob[N0] = 1.0
    for _ in range(steps):
        prob = prob @ leap
    assert np.max(np.abs(prob - exact_end)) < 1e-9
    b_mean, b_var = moments(prob)
    p_prob, p_negative = run_poisson_chain(k * dt, steps)
    p_mean, p_var = moments(p_prob)
    table.append((dt, b_mean, np.sqrt(b_var), p_mean, np.sqrt(p_var),
                  p_negative))

# Poisson mean and variance where negative values are negligible.
a_test, n_test = 0.1, 10
r_test = 1 - a_test
prob, negative = run_poisson_chain(a_test, n_test)
p_mean, p_var = moments(prob)
assert negative < 1e-12
assert abs(p_mean - N0 * r_test ** n_test) < 1e-8
var_formula = N0 * r_test ** (n_test - 1) * (1 - r_test ** n_test)
assert abs(p_var - var_formula) < 1e-7

# Simulated chance of a negative count for half-hour Poisson leaps.
dt_main = 0.5
a_main = k * dt_main
p_main = -np.expm1(-a_main)
poisson_runs = 200000
population = np.full(poisson_runs, N0)
ever_negative = np.zeros(poisson_runs, dtype=bool)
for _ in range(int(round(t_end / dt_main))):
    population = population - rng.poisson(a_main * population)
    ever_negative |= population < 0
    population = np.maximum(population, 0)
chain_negative = table[2][5]
sampling_error = np.sqrt(chain_negative * (1 - chain_negative) / poisson_runs)
assert abs(ever_negative.mean() - chain_negative) < 5 * sampling_error


def negative_before_extinction(a):
    chance = np.zeros(N0 + 1)
    for n in range(1, N0 + 1):
        removed = np.arange(1, n)
        later = poisson.pmf(removed, a * n) @ chance[n - removed]
        chance[n] = (poisson.sf(n, a * n) + later) / -np.expm1(-a * n)
    return chance[N0]


extinction = {a: negative_before_extinction(a) for a in (0.01, 0.04, a_main)}
for a in (0.01, 0.04):
    assert abs(extinction[a] / (a / 2) - 1) < a
overshoots = {n: poisson.sf(n, a_main * n) for n in (1, 5, 20, N0)}
assert all(value > 0 for value in overshoots.values())
assert abs(overshoots[1] - (1 - np.exp(-a_main) * (1 + a_main))) < 1e-12
corrected_overshoot = poisson.sf(1, p_main)
assert corrected_overshoot > 0

# Binomial draw with the linearized probability k dt: allowed but biased.
linear_leap = binomial_matrix(N0, 1 - a_main)
linear_prob = np.linalg.matrix_power(linear_leap, 4)[N0]
linear_mean = moments(linear_prob)[0]
assert abs(linear_mean - N0 * (1 - a_main) ** 4) < 1e-8
assert abs(linear_mean - mean_end) > 1

# One binomial path and several first steps of a one-hour Poisson leap.
path = [N0]
for _ in range(4):
    path.append(int(rng.binomial(path[-1], np.exp(-a_main))))
poisson_first = N0 - rng.poisson(k * 1.0 * N0, size=8)

# Sizes of neglected effects, with assumed round parameters.
kT = constants.k * temperature / constants.e
barrier, barrier_spread, temperature_error = 3.0, 0.1, 5.0
spread_survival = quad(
    lambda x: norm.pdf(x) * np.exp(-k * t_end * np.exp(-barrier_spread * x / kT)),
    -9, 9, epsabs=1e-11)[0]
hotter_kT = constants.k * (temperature + temperature_error) / constants.e
rate_ratio = np.exp(barrier / kT - barrier / hotter_kT)
hotter_mean = N0 * np.exp(-k * rate_ratio * t_end)
reopen = 0.05 * k
two_way = np.array([[-k, k], [reopen, -reopen]])
reopened_mean = N0 * expm(two_way * t_end)[0, 0]
start_counts = np.arange(251)
mixed = poisson.pmf(start_counts, N0) @ binomial_matrix(250, q_end)
mixed_mean, mixed_var = moments(mixed)
assert abs(mixed_var - N0 * q_end) < 1e-7
oxide_nm, gas_diffusivity = 50.0, 1.0e-9
gas_delay = (oxide_nm * 1e-7) ** 2 / (2 * gas_diffusivity)
spacing_nm = 1e7 / np.sqrt(density_cm2)

print("ROUGH MODEL INPUTS")
print(f"trap density: {density_cm2:.1e} cm^-2; patch side: {side_nm:.0f} nm")
print(f"initial traps N0: {N0}; rate k: {k:.2f} 1/h")
print(f"anneal time: {t_end:.1f} h; temperature: {temperature:.0f} K")
print("EXACT LAW AT END OF ANNEAL")
print(f"survival probability: {q_end:.5f}")
print(f"mean: {mean_end:.3f} traps; std: {np.sqrt(var_end):.3f} traps")
print(f"mean remaining density: {mean_end/N0*density_cm2:.3e} cm^-2")
print(f"covariance at {t_mid:.1f} h and {t_end:.1f} h: {cov_master:.3f} traps^2")
print(f"largest joint-probability difference: {joint_error:.1e}")
print("HALF-HOUR STEP")
print(f"k dt: {a_main:.3f}; removal probability p: {p_main:.5f}")
print(f"survival probability per step q: {1-p_main:.5f}")
print("one binomial path, traps at 0, 0.5, 1, 1.5, 2 h:", path)
print(f"binomial with p = k dt, mean at end: {linear_mean:.3f} traps")
for n, value in overshoots.items():
    print(f"Poisson chance of negative in one step from N={n}: {value:.3e}")
print(f"same from N=1 with Poisson mean Np: {corrected_overshoot:.5f}")
print("STEP COMPARISON AT END (Poisson clamped at zero)")
print("dt/h | binomial mean, std | Poisson mean, std | P(ever negative)")
for dt, bm, bs, pm, ps, pn in table:
    print(f"{dt:.2f} | {bm:.3f}, {bs:.3f} | {pm:.3f}, {ps:.3f} | {pn:.3e}")
print("eight Poisson populations after one 1 h step:", poisson_first.tolist())
print("POISSON MOMENT CHECK")
print(f"k dt={a_test:.1f}, {n_test} steps: mean {p_mean:.3f} traps, "
      f"variance {p_var:.3f} traps^2")
print("POISSON RUN TO EXTINCTION")
for a, value in extinction.items():
    print(f"k dt={a:.2f}: P(ever negative)={value:.5f}; k dt/2={a/2:.5f}")
print("NEGLECTED EFFECTS, ASSUMED ROUND PARAMETERS")
print(f"thermal energy: {kT:.4f} eV; barrier: {barrier:.1f} eV")
print(f"barrier std {barrier_spread:.2f} eV, fixed median rate: "
      f"mean {N0*spread_survival:.2f} traps")
print(f"furnace hotter by {temperature_error:.0f} K: rate factor "
      f"{rate_ratio:.4f}, mean {hotter_mean:.2f} traps")
print(f"reopening rate {reopen:.2f} 1/h: mean {reopened_mean:.2f} traps")
print(f"Poisson scatter of initial count: final std {np.sqrt(mixed_var):.3f} traps")
print(f"oxide: {oxide_nm:.0f} nm; gas diffusivity: {gas_diffusivity:.1e} cm^2/s")
print(f"gas diffusion delay: {gas_delay:.4f} s")
print(f"mean trap spacing: {spacing_nm:.1f} nm")
print("finished without a failed check")
```

It prints:

```
ROUGH MODEL INPUTS
trap density: 1.0e+12 cm^-2; patch side: 100 nm
initial traps N0: 100; rate k: 1.00 1/h
anneal time: 2.0 h; temperature: 1448 K
EXACT LAW AT END OF ANNEAL
survival probability: 0.13534
mean: 13.534 traps; std: 3.421 traps
mean remaining density: 1.353e+11 cm^-2
covariance at 1.2 h and 2.0 h: 9.457 traps^2
largest joint-probability difference: 4.3e-17
HALF-HOUR STEP
k dt: 0.500; removal probability p: 0.39347
survival probability per step q: 0.60653
one binomial path, traps at 0, 0.5, 1, 1.5, 2 h: [100, 63, 39, 22, 15]
binomial with p = k dt, mean at end: 6.250 traps
Poisson chance of negative in one step from N=1: 9.020e-02
Poisson chance of negative in one step from N=5: 4.202e-02
Poisson chance of negative in one step from N=20: 1.588e-03
Poisson chance of negative in one step from N=100: 1.570e-10
same from N=1 with Poisson mean Np: 0.05981
STEP COMPARISON AT END (Poisson clamped at zero)
dt/h | binomial mean, std | Poisson mean, std | P(ever negative)
0.10 | 13.534, 3.421 | 12.158, 3.445 | 1.094e-06
0.25 | 13.534, 3.421 | 10.011, 3.465 | 1.361e-04
0.50 | 13.534, 3.421 | 6.271, 3.379 | 1.399e-02
1.00 | 13.534, 3.421 | 0.513, 1.248 | 6.616e-01
2.00 | 13.534, 3.421 | 0.000, 0.000 | 1.000e+00
eight Poisson populations after one 1 h step: [-1, -5, -6, 6, -8, 5, 16, -10]
POISSON MOMENT CHECK
k dt=0.1, 10 steps: mean 34.868 traps, variance 25.234 traps^2
POISSON RUN TO EXTINCTION
k dt=0.01: P(ever negative)=0.00501; k dt/2=0.00500
k dt=0.04: P(ever negative)=0.02014; k dt/2=0.02000
k dt=0.50: P(ever negative)=0.27865; k dt/2=0.25000
NEGLECTED EFFECTS, ASSUMED ROUND PARAMETERS
thermal energy: 0.1248 eV; barrier: 3.0 eV
barrier std 0.10 eV, fixed median rate: mean 19.53 traps
furnace hotter by 5 K: rate factor 1.0863, mean 11.39 traps
reopening rate 0.05 1/h: mean 16.42 traps
Poisson scatter of initial count: final std 3.679 traps
oxide: 50 nm; gas diffusivity: 1.0e-09 cm^2/s
gas diffusion delay: 0.0125 s
mean trap spacing: 10.0 nm
finished without a failed check
```
